**Surface shift of the Landau coefficient in a ferroelectric particle**

For weak surface suppression, the quadratic Landau coefficient $a$ of a connected particle shifts by $gS/(Vd)$, where $g$ is the gradient coefficient, $S$ the surface area, $V$ the volume and $d$ the extrapolation length. The program asserts the completed-square identity on a cuboid and the bounds $S/(Vd)-G^2/d^2\le\Lambda\le S/(Vd)$ for a sphere, an L-shaped body and a cube with a thin tail. Here $\Lambda$ is the lowest eigenvalue of $-\nabla^2$ with $\partial P/\partial n=-P/d$, and $G$ is the largest length of a field with unit outward flux on the surface and constant divergence $S/V$. It also asserts that the relative deviation from $S/(Vd)$ roughly halves when $d$ doubles from 20 to 40 cube edges, and that a nonlinear slab minimization falls between the two energy bounds. For a flake 5 nm thick with $d=40$ nm, the output gives a transition lowered by 1.33 K from the formula and 1.30 K from the eigenvalue. Rough estimates printed for neglected effects include 74 K from surface stress and 0.3 K from imperfect edge screening. The calculated shift is therefore one contribution among several and not a prediction of a measured transition temperature.

## Verification by program

```python
"""
Result under test: for a ferroelectric particle with energy
  F = int_V [a P^2/2 + b P^4/4 + (g/2)|grad P|^2] + (g/(2d)) oint_S P^2
the quadratic coefficient a is shifted by g*Lambda, where
  S/(V d) - G^2/d^2 <= Lambda <= S/(V d).
S, V: surface and volume; d: extrapolation length; g: gradient coefficient;
G: largest length of a field v with v.n = 1 on S and div v = S/V.
Lambda: lowest eigenvalue of -Laplacian with dP/dn = -P/d on S.
Depolarization is neglected in F and is sized separately at the end.
"""
import itertools
import numpy as np
from scipy.constants import epsilon_0, k as k_boltzmann
from scipy.integrate import quad
from scipy.linalg import eigh, solve_banded
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import eigsh


# ---------- completed-square identity on a cuboid, by quadrature ----------
def identity_sides(sides, d):
    nodes, weights = np.polynomial.legendre.leggauss(16)
    pts = [0.5 * s * nodes for s in sides]
    wts = [0.5 * s * weights for s in sides]

    def field(x, y, z):
        p = np.exp(0.3 * x) + x * y - 0.5 * z**2
        return p, (0.3 * np.exp(0.3 * x) + y, x, -z)

    x, y, z = np.meshgrid(*pts, indexing="ij")
    w = np.einsum("i,j,k->ijk", *wts)
    p, grad = field(x, y, z)
    surface = 0.0
    for axis in range(3):
        for sign in (-1, 1):
            pp, ww = list(pts), list(wts)
            pp[axis] = np.array([sign * sides[axis] / 2])
            ww[axis] = np.array([1.0])
            grid = np.meshgrid(*pp, indexing="ij")
            surface += np.sum(np.einsum("i,j,k->ijk", *ww)
                              * field(*grid)[0]**2)
    direct = np.sum(w * sum(q**2 for q in grad)) + surface / d
    v = [2 * c / s for c, s in zip((x, y, z), sides)]
    kappa = sum(2 / s for s in sides)
    square = sum((q + p * u / d)**2 for q, u in zip(grad, v))
    rest = p**2 * sum(u**2 for u in v) / d**2
    return direct, np.sum(w * (kappa / d * p**2 + square - rest))


lhs, rhs = identity_sides((1.0, 1.5, 0.7), 2.0)
assert abs(lhs - rhs) < 1e-10 * abs(lhs)


# ---------- Ritz eigenvalue of an ellipsoid ----------
def ellipsoid(axes, d_values, half_degree=3):
    axes = np.array(axes, float)
    t, wt = np.polynomial.legendre.leggauss(28)
    phi = 2 * np.pi * np.arange(28) / 28
    ct, ph = np.meshgrid(t, phi, indexing="ij")
    st = np.sqrt(1 - ct**2)
    unit = np.array([st * np.cos(ph), st * np.sin(ph), ct]).reshape(3, -1)
    w_ang = np.repeat(wt, 28) * 2 * np.pi / 28
    s, ws = np.polynomial.legendre.leggauss(12)
    s, ws = (s + 1) / 2, ws / 2
    inside = (unit[:, :, None] * s).reshape(3, -1)
    w_vol = np.prod(axes) * (w_ang[:, None] * ws * s**2).ravel()
    stretch = np.sqrt(np.sum((unit / axes[:, None])**2, axis=0))
    w_sur = np.prod(axes) * w_ang * stretch
    powers = [2 * np.array(q) for q in
              itertools.product(range(half_degree + 1), repeat=3)
              if sum(q) <= half_degree]

    def mono(x, q):
        return x[0]**q[0] * x[1]**q[1] * x[2]**q[2]

    b_vol = np.array([mono(inside, q) for q in powers])
    b_sur = np.array([mono(unit, q) for q in powers])
    mass = (b_vol * w_vol) @ b_vol.T
    edge = (b_sur * w_sur) @ b_sur.T
    stiff = np.zeros_like(mass)
    for i in range(3):
        deriv = []
        for q in powers:
            lower = q.copy()
            lower[i] = max(q[i] - 1, 0)
            deriv.append(q[i] * mono(inside, lower) / axes[i])
        deriv = np.array(deriv)
        stiff += (deriv * w_vol) @ deriv.T
    lam = [eigh(stiff + edge / d, mass, eigvals_only=True)[0]
           for d in d_values]
    return w_sur.sum() / w_vol.sum(), np.array(lam)


d_round = np.array([10.0, 20.0])
kappa_sphere, lam_sphere = ellipsoid((1, 1, 1), d_round)
second_order = 3 / d_round - 0.6 / d_round**2
assert abs(kappa_sphere - 3) < 1e-10
assert np.all(abs(lam_sphere - second_order) < 0.5 / d_round**3)
for d, lam in zip(d_round, lam_sphere):
    norm = quad(lambda r: r**2 * np.exp(-r**2 / d), 0, 1)[0]
    mean = quad(lambda r: r**4 * np.exp(-r**2 / d), 0, 1)[0] / norm
    assert lam <= 3 / d - mean / d**2 + 1e-10
    assert lam >= 3 / d - 1 / d**2
kappa_ell, lam_ell = ellipsoid((1, 0.6, 1.5), d_round)
ratio_ell = lam_ell * d_round / kappa_ell
assert np.all(ratio_ell < 1) and ratio_ell[1] > 0.97
assert 1.8 < (1 - ratio_ell[0]) / (1 - ratio_ell[1]) < 2.2

# ---------- bodies built from unit cubes ----------
STEPS = [tuple(s * (i == j) for j in range(3))
         for i in range(3) for s in (-1, 1)]


def shifted(cell, step):
    return tuple(c + s for c, s in zip(cell, step))


def flux_field(bricks):
    """S/V and G^2 of the piecewise linear field fixed by flux balance."""
    index = {c: i for i, c in enumerate(bricks)}
    n = len(bricks)
    outer = np.array([sum(shifted(c, s) not in index for s in STEPS)
                      for c in bricks])
    kappa = outer.sum() / n
    graph = np.zeros((n, n))
    for c, i in index.items():
        for s in STEPS:
            j = index.get(shifted(c, s))
            if j is not None:
                graph[i, j] += 1
                graph[i, i] -= 1
    potential = np.linalg.lstsq(graph, kappa - outer, rcond=None)[0]
    assert np.allclose(graph @ potential, kappa - outer, atol=1e-9)
    largest = 0.0
    for c, i in index.items():
        flux = []
        for s in STEPS:
            j = index.get(shifted(c, s))
            flux.append(1.0 if j is None else potential[j] - potential[i])
        flux = np.abs(flux).reshape(3, 2)
        largest = max(largest, np.sum(flux.max(axis=1)**2))
    return kappa, largest


def brick_eigenvalues(bricks, d_values, refine):
    """Finite-volume eigenvalues; each unit cube is cut in refine^3 cells."""
    cells = [tuple(refine * b + o for b, o in zip(brick, off))
             for brick in bricks
             for off in itertools.product(range(refine), repeat=3)]
    index = {c: i for i, c in enumerate(cells)}
    rows, cols = [], []
    outer = np.zeros(len(cells))
    for c, i in index.items():
        for s in STEPS:
            j = index.get(shifted(c, s))
            if j is None:
                outer[i] += 1
            else:
                rows.append(i)
                cols.append(j)
    n, h = len(cells), 1 / refine
    link = coo_matrix((np.ones(len(rows)), (rows, cols)), shape=(n, n))
    degree = np.asarray(link.sum(axis=1)).ravel()
    lap = (diags(degree) - link) / h**2
    result = []
    for d in d_values:
        matrix = (lap + diags(outer / (h * (d + h / 2)))).tocsc()
        result.append(eigsh(matrix, k=1, sigma=0, v0=np.ones(n),
                            return_eigenvectors=False)[0])
    return np.array(result)


d_brick = np.array([2.0, 20.0, 40.0])
bodies = {
    "L-shaped body": [(0, 0, 0), (1, 0, 0), (0, 1, 0)],
    "cube with thin tail": list(itertools.product(range(2), repeat=3))
    + [(i, 0, 0) for i in range(2, 6)],
}
brick_results = {}
for name, bricks in bodies.items():
    kappa, g2 = flux_field(bricks)
    coarse = brick_eigenvalues(bricks, d_brick, 3)
    fine = brick_eigenvalues(bricks, d_brick, 6)
    ratio = fine * d_brick / kappa
    mesh_shift = np.max(abs(fine / coarse - 1))
    assert np.all(fine < kappa / d_brick)
    assert np.all(fine > kappa / d_brick - g2 / d_brick**2)
    assert 1.75 < (1 - ratio[1]) / (1 - ratio[2]) < 2.25
    assert mesh_shift < 0.02
    brick_results[name] = (kappa, g2, ratio, mesh_shift)
r_l = brick_results["L-shaped body"][2]
r_t = brick_results["cube with thin tail"][2]
assert 1 - r_t[1] > 2 * (1 - r_l[1])

# ---------- worked example: thin flake polarized in its plane ----------
nm = 1e-9
thickness, width, d_ext = 5 * nm, 20000 * nm, 40 * nm
g_coef, b_coef = 1e-10, 1e9            # J m^3/C^2 and J m^5/C^4
curie_constant, t_bulk, t_use = 1.5e5, 400.0, 300.0   # K
kelvin_per_a = epsilon_0 * curie_constant
volume = thickness * width**2
surface = 2 * width**2 + 4 * thickness * width
a_shift = g_coef * surface / (volume * d_ext)
t_shift = kelvin_per_a * a_shift


def slab_eigenvalue(length, d):
    x = brentq(lambda q: q * np.sin(q) - length / (2 * d) * np.cos(q),
               1e-12, np.pi / 2)
    return (2 * x / length)**2


lam_slab = slab_eigenvalue(thickness, d_ext)
lam_flake = lam_slab + 2 * slab_eigenvalue(width, d_ext)
t_shift_eig = kelvin_per_a * g_coef * lam_flake
slab_error = 2 / (thickness * d_ext) / lam_slab - 1
assert abs(slab_error - thickness / (6 * d_ext)) < 1e-3
assert 0 < t_shift / t_shift_eig - 1 < 0.03

# Nonlinear profile across the thickness; P in units of the bulk value.
a_use = (t_use - t_bulk) / kelvin_per_a
p_bulk = np.sqrt(-a_use / b_coef)
xi = np.sqrt(g_coef / -a_use)


def slab_profile(n):
    dx = thickness / n
    off = -(xi / dx)**2 * np.ones(n)
    diag = 2 * (xi / dx)**2 * np.ones(n)
    diag[[0, -1]] = (xi / dx)**2 + xi**2 / (dx * (d_ext + dx / 2))

    def linear(p):
        out = diag * p
        out[1:] += off[1:] * p[:-1]
        out[:-1] += off[:-1] * p[1:]
        return out

    p = np.ones(n)
    for _ in range(30):
        residual = linear(p) - p + p**3
        step = solve_banded((1, 1), np.array(
            [off, diag - 1 + 3 * p**2, off]), residual)
        p = p - step
        if np.max(abs(step)) < 1e-12:
            break
    assert np.max(abs(step)) < 1e-9
    energy = np.mean(0.5 * p * linear(p) - 0.5 * p**2 + 0.25 * p**4)
    lowest = eigh(np.diag(diag) + np.diag(off[1:], 1)
                  + np.diag(off[1:], -1), eigvals_only=True,
                  subset_by_index=[0, 0])[0] / xi**2
    return p, energy, lowest, dx


profile, energy, lam_mesh, dx = slab_profile(400)
energy_coarse = slab_profile(200)[1]
assert abs(lam_mesh / lam_slab - 1) < 1e-4
lower = -(1 - xi**2 * lam_slab)**2 / 4
upper = -(1 - 2 * xi**2 / (thickness * d_ext))**2 / 4
assert lower < energy < upper
assert abs(energy - energy_coarse) < 0.1 * min(energy - lower,
                                             upper - energy)
p_surface = profile[0] * d_ext / (d_ext + dx / 2)
p_centre = profile[len(profile) // 2]
p_formula = np.sqrt(1 - 2 * xi**2 / (thickness * d_ext))
assert abs(profile.mean() / p_formula - 1) < 2e-3

# Sizes of neglected effects, as rough temperature scales.
screening = 0.02 * nm                  # effective electrode screening length
surface_stress, q_sum = 1.0, 0.07      # N/m and m^4/C^2 (Q11 + Q12)
t_edge = 2 * screening / width * curie_constant
t_out = 2 * screening / thickness * curie_constant
t_stress = kelvin_per_a * 4 * surface_stress * q_sum / thickness
thermal = k_boltzmann * t_bulk
t_fluct = kelvin_per_a * 3 * b_coef * thermal / (
    4 * np.pi * g_coef * thickness)
t_round = kelvin_per_a * np.sqrt(4 * b_coef * thermal / volume)
side_share = 4 * thickness * width / surface

# ---------- output ----------
print(f"Cuboid identity, direct side: {lhs:.8f}; other side: {rhs:.8f}")
print("Ratio = Lambda V d / S (dimensionless); lengths in body units")
for i, d in enumerate(d_round):
    print(f"Sphere R=1, d={d:.0f}: ratio {lam_sphere[i]*d/3:.5f}, "
          f"second order {second_order[i]*d/3:.5f}")
print(f"Ellipsoid semi-axes 1, 0.6, 1.5: S/V = {kappa_ell:.4f}")
for d, r in zip(d_round, ratio_ell):
    print(f"  d={d:.0f}: ratio {r:.5f}")
for name, (kappa, g2, ratio, mesh) in brick_results.items():
    print(f"{name}: S/V = {kappa:.4f}, G^2 = {g2:.3f}")
    for d, r in zip(d_brick, ratio):
        print(f"  d={d:.0f}: ratio {r:.4f}, "
              f"lower bound {1-g2/(kappa*d):.4f}")
    print(f"  largest mesh shift of Lambda: {100*mesh:.3f} %")
print("Flake example (rough values, continuous transition assumed)")
print(f"Thickness: {thickness/nm:.0f} nm; width: {width/nm:.0f} nm")
print(f"Extrapolation length d: {d_ext/nm:.0f} nm")
print(f"g: {g_coef:.1e} J m^3/C^2; b: {b_coef:.1e} J m^5/C^4")
print(f"Curie constant: {curie_constant:.2e} K; T0: {t_bulk:.0f} K")
print(f"S/V: {surface/volume*nm:.5f} 1/nm")
print(f"Shift of a, gS/(Vd): {a_shift:.4e} J m/C^2")
print(f"Transition lowered by, formula: {t_shift:.4f} K")
print(f"Transition lowered by, eigenvalue: {t_shift_eig:.4f} K")
print(f"Formula too large by: {100*(t_shift/t_shift_eig-1):.2f} %")
print(f"Slab estimate h/(6d): {100*thickness/(6*d_ext):.2f} %")
print(f"At {t_use:.0f} K: a = {a_use:.4e} J m/C^2")
print(f"Bulk polarization: {100*p_bulk:.2f} uC/cm2")
print(f"Length sqrt(g/|a|): {xi/nm:.3f} nm")
print(f"Mean P/bulk, profile: {profile.mean():.5f}; "
      f"formula: {p_formula:.5f}")
print(f"P/bulk at surface: {p_surface:.5f}; at centre: {p_centre:.5f}")
print("Energy density / (|a| P_bulk^2), dimensionless:")
print(f"  lower {lower:.7f}, minimum {energy:.7f}, upper {upper:.7f}")
print(f"  mesh shift {energy-energy_coarse:.1e}")
print("Neglected effects, as temperature scales")
print(f"Screening length: {screening/nm:.2f} nm")
print(f"Imperfect edge screening: {t_edge:.2f} K")
print(f"Same screening, P out of plane: {t_out:.0f} K")
print(f"Surface stress {surface_stress:.1f} N/m, "
      f"Q11+Q12 {q_sum:.2f} m^4/C^2: {t_stress:.1f} K")
print(f"In-plane fluctuations, per unit logarithm: {t_fluct:.2f} K")
print(f"Rounding by the uniform mode: {t_round:.4f} K")
print(f"Side edges' share of S: {100*side_share:.3f} %")
print("all assertions hold")
```

Running it gives:

```
Cuboid identity, direct side: 3.60984856; other side: 3.60984856
Ratio = Lambda V d / S (dimensionless); lengths in body units
Sphere R=1, d=10: ratio 0.98023, second order 0.98000
Sphere R=1, d=20: ratio 0.99006, second order 0.99000
Ellipsoid semi-axes 1, 0.6, 1.5: S/V = 3.4690
  d=10: ratio 0.98121
  d=20: ratio 0.99054
L-shaped body: S/V = 4.6667, G^2 = 3.000
  d=2: ratio 0.8958, lower bound 0.6786
  d=20: ratio 0.9886, lower bound 0.9679
  d=40: ratio 0.9943, lower bound 0.9839
  largest mesh shift of Lambda: 1.085 %
cube with thin tail: S/V = 3.3333, G^2 = 15.444
  d=2: ratio 0.7791, lower bound -1.3167
  d=20: ratio 0.9568, lower bound 0.7683
  d=40: ratio 0.9767, lower bound 0.8842
  largest mesh shift of Lambda: 0.681 %
Flake example (rough values, continuous transition assumed)
Thickness: 5 nm; width: 20000 nm
Extrapolation length d: 40 nm
g: 1.0e-10 J m^3/C^2; b: 1.0e+09 J m^5/C^4
Curie constant: 1.50e+05 K; T0: 400 K
S/V: 0.40020 1/nm
Shift of a, gS/(Vd): 1.0005e+06 J m/C^2
Transition lowered by, formula: 1.3288 K
Transition lowered by, eigenvalue: 1.3009 K
Formula too large by: 2.14 %
Slab estimate h/(6d): 2.08 %
At 300 K: a = -7.5294e+07 J m/C^2
Bulk polarization: 27.44 uC/cm2
Length sqrt(g/|a|): 1.152 nm
Mean P/bulk, profile: 0.99339; formula: 0.99334
P/bulk at surface: 0.97974; at centre: 0.99810
Energy density / (|a| P_bulk^2), dimensionless:
  lower -0.2435377, minimum -0.2434934, upper -0.2434035
  mesh shift 1.1e-08
Neglected effects, as temperature scales
Screening length: 0.02 nm
Imperfect edge screening: 0.30 K
Same screening, P out of plane: 1200 K
Surface stress 1.0 N/m, Q11+Q12 0.07 m^4/C^2: 74.4 K
In-plane fluctuations, per unit logarithm: 3.50 K
Rounding by the uniform mode: 0.0044 K
Side edges' share of S: 0.050 %
all assertions hold
```
